# Statistical uncertainty of Gilbert damping from eleven resonance linewidths: a program that tests the result

```python
# Result under test: the standard uncertainty of the Gilbert damping alpha from
# a straight-line fit of full linewidths W(f) = W0 + 2*alpha*f/G is
#     sigma_alpha = (G/2) * s / sqrt(sum((f - mean f)^2)).
# W: full width at half maximum in field (mT); W0: inhomogeneous width (mT);
# f: frequency (GHz); G = g*mu_B/h (GHz/mT); s: error of one width (mT).
# Example: thin yttrium iron garnet film, field along the normal, rough values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

g_factor = 2.0
mu_B = const.physical_constants["Bohr magneton"][0]
G = g_factor * mu_B / const.h * 1e-12          # GHz per mT
gamma = g_factor * mu_B / const.hbar           # rad/(s T)
alpha = 3e-4
W0 = 0.3
s = 0.1
Ms_mT = 180.0
f = np.linspace(5.0, 25.0, 11)
N = len(f)
span = f[-1] - f[0]

# Linewidth from the linearized Landau-Lifshitz-Gilbert equation.
def absorption(field, freq, normal):
    """Absorptive response to an in-plane drive; fields in mT."""
    internal = field - Ms_mT if normal else field
    stiff_y = internal if normal else internal + Ms_mT
    matrix = np.array([
        [1j * freq, G * stiff_y + 1j * freq * alpha],
        [-G * internal - 1j * freq * alpha, 1j * freq]])
    response = np.linalg.solve(matrix, np.array([0.0, -G]))
    return abs(response[0].imag)

def numerical_width(freq, normal):
    if normal:
        center = freq / G + Ms_mT
    else:
        center = -Ms_mT / 2 + np.sqrt((Ms_mT / 2)**2 + (freq / G)**2)
    scale = 2 * alpha * freq / G
    best = minimize_scalar(lambda b: -absorption(b, freq, normal),
                           bounds=(center - scale, center + scale),
                           method="bounded", options={"xatol": 1e-8})
    half = -best.fun / 2
    def excess(b):
        return absorption(b, freq, normal) - half
    low = brentq(excess, best.x - 3 * scale, best.x)
    high = brentq(excess, best.x, best.x + 3 * scale)
    return high - low

for freq in (5.0, 15.0, 25.0):
    for normal in (True, False):
        ratio = numerical_width(freq, normal) / (2 * alpha * freq / G)
        assert abs(ratio - 1) < 2e-3
width_normal = numerical_width(15.0, True)
width_inplane = numerical_width(15.0, False)

# Uncertainty formulas.
S = np.sum((f - f.mean())**2)
S_closed = span**2 * N * (N + 1) / (12 * (N - 1))
assert abs(S_closed / S - 1) < 1e-12
sigma_slope = s / np.sqrt(S)
sigma_alpha = G / 2 * sigma_slope
sigma_W0 = s * np.sqrt(1 / N + f.mean()**2 / S)
sigma_fixed = G / 2 * s / np.sqrt(np.sum(f**2))
rough_sigma = G * s / (2 * span)

# Repeated simulated experiments, fitted by a library routine.
rng = np.random.default_rng(7)
trials = 200000
true_width = W0 + 2 * alpha * f / G
data = true_width[:, None] + s * rng.standard_normal((N, trials))
slopes, intercepts = np.polyfit(f, data, 1)
alphas = G / 2 * slopes
spread = alphas.std(ddof=1)
# The sampling error of a spread from 200000 trials is about 0.16 percent.
assert abs(spread / sigma_alpha - 1) < 0.01
assert abs(intercepts.std(ddof=1) / sigma_W0 - 1) < 0.01
assert abs(alphas.mean() - alpha) < 5 * sigma_alpha / np.sqrt(trials)
coverage1 = np.mean(abs(alphas - alpha) < sigma_alpha)
coverage95 = np.mean(abs(alphas - alpha) < 1.96 * sigma_alpha)
assert abs(coverage1 - 0.6827) < 0.006
assert abs(coverage95 - 0.95) < 0.004
fixed = np.linalg.lstsq(f[:, None], data - W0, rcond=None)[0][0] * G / 2
assert abs(fixed.std(ddof=1) / sigma_fixed - 1) < 0.01

# Bias when the intercept is wrongly forced to zero.
bias_zero = G / 2 * W0 * np.sum(f) / np.sum(f**2)
forced = np.linalg.lstsq(f[:, None], true_width, rcond=None)[0][0] * G / 2
assert abs((forced - alpha) / bias_zero - 1) < 1e-9
assert bias_zero > sigma_alpha

# Full width over peak-to-peak width of the derivative of a Lorentzian.
def lorentz_slope(x):
    return -2 * x / (1 + x * x)**2
extremum = minimize_scalar(lorentz_slope, bounds=(0, 2), method="bounded",
                           options={"xatol": 1e-9}).x
pp_factor = 1 / extremum
assert abs(pp_factor - np.sqrt(3)) < 1e-5
sigma_pp = pp_factor * sigma_alpha

# Drift of the inhomogeneous width across the band, and error in g.
drift = 0.1
drift_bias = G * drift / (2 * span)
drifting = true_width + drift * (f - f[0]) / span
fit_drift = G / 2 * np.polyfit(f, drifting, 1)[0]
assert abs((fit_drift - alpha) / drift_bias - 1) < 1e-9
delta_g = 0.01
g_bias = alpha * delta_g / g_factor

# Loss into a matched waveguide: power balance against circuit feedback.
thickness, length, strip, Z0 = 20e-9, 1e-3, 100e-6, 50.0
Ms = Ms_mT * 1e-3 / const.mu_0
alpha_rad = (gamma * const.mu_0**2 * Ms * thickness * length
             / (16 * Z0 * strip))
height = 1e-6
field_per_amp = quad(lambda x: height / (2 * np.pi * strip
                     * (x * x + height * height)), -strip / 2, strip / 2,
                     points=[0.0])[0]
assert abs(field_per_amp * 2 * strip - 1) < 0.02
volume = thickness * length * strip
emf_per_rate = const.mu_0 * field_per_amp * Ms * volume
current_per_rate = emf_per_rate / (2 * Z0)
feedback = const.mu_0 * field_per_amp * current_per_rate
omega = 2 * np.pi * 15e9
left = np.array([[1.0, gamma * feedback], [0.0, 1.0]])
right = np.array([[0.0, -omega], [omega, 0.0]])
mode = np.linalg.eigvals(np.linalg.solve(left, right))[0]
alpha_feedback = -mode.real / abs(mode.imag)
# The feedback value takes the field 1 um above the strip's centre for the whole
# film, without a ground plane; this field is slightly below I/(2*strip).
assert abs(alpha_feedback / alpha_rad - 1) < 0.04
eps_eff = 6.0
wavelength = const.c / (f[-1] * 1e9 * np.sqrt(eps_eff))

# One simulated experiment and the accuracy needed for a 5 percent result.
sample = true_width + s * np.random.default_rng(3).standard_normal(N)
sample_slope, sample_W0 = np.polyfit(f, sample, 1)
sample_alpha = G / 2 * sample_slope
needed_s = 0.05 * alpha / sigma_alpha * s
check = G / 2 * np.polyfit(f, true_width[:, None] + needed_s
                         * rng.standard_normal((N, 50000)), 1)[0]
assert abs(check.std(ddof=1) / alpha - 0.05) < 0.001

print(f"g factor: {g_factor:.2f}")
print(f"G = g mu_B/h: {G*1e3:.3f} GHz/T")
print(f"model alpha: {alpha:.1e}; model W0: {W0:.2f} mT")
print(f"mu0 Ms: {Ms_mT:.0f} mT; error per width s: {s:.2f} mT")
print(f"resonance field, 5 GHz: {f[0]/G+Ms_mT:.0f} mT")
print(f"resonance field, 25 GHz: {f[-1]/G+Ms_mT:.0f} mT")
print(f"Gilbert width at 15 GHz, formula: {2*alpha*15/G:.5f} mT")
print(f"  from equation of motion, normal: {width_normal:.5f} mT")
print(f"  from equation of motion, in-plane: {width_inplane:.5f} mT")
print("f (GHz), model width (mT), simulated width (mT):")
for freq, exact, noisy in zip(f, true_width, sample):
    print(f"  {freq:4.0f}  {exact:.3f}  {noisy:.3f}")
print(f"fit of this set: slope {sample_slope:.5f} mT/GHz")
print(f"fit of this set: W0 {sample_W0:.3f} mT")
print(f"fit of this set: alpha {sample_alpha:.2e}")
print(f"mean f: {f.mean():.1f} GHz; span: {span:.1f} GHz")
print(f"S: {S:.1f} GHz^2; sqrt(S): {np.sqrt(S):.3f} GHz")
print(f"sum of f^2: {np.sum(f**2):.1f} GHz^2")
print(f"slope uncertainty: {sigma_slope:.5f} mT/GHz")
print(f"W0 uncertainty: {sigma_W0:.4f} mT")
print(f"rough estimate G s/(2 span): {rough_sigma:.2e}")
print(f"root factor for 11 points: {sigma_alpha/rough_sigma:.4f}")
print(f"sigma_alpha, formula: {sigma_alpha:.3e}")
print(f"sigma_alpha, {trials} simulated fits: {spread:.3e}")
print(f"share within 1 sigma: {100*coverage1:.1f} %")
print(f"share within 1.96 sigma: {100*coverage95:.1f} %")
print(f"95 % half-interval: {1.96*sigma_alpha:.2e}")
print(f"sigma_alpha/alpha: {100*sigma_alpha/alpha:.1f} %")
print(f"s needed for 5 % of alpha: {needed_s:.4f} mT")
print(f"sigma_alpha with W0 known: {sigma_fixed:.2e}")
print(f"bias if W0 is forced to zero: {bias_zero:.2e}")
print(f"full/peak-to-peak width ratio: {pp_factor:.4f}")
print(f"sigma_alpha if s is peak-to-peak: {sigma_pp:.2e}")
print(f"W0 drift {drift:.1f} mT over band, alpha shift: {drift_bias:.2e}")
print(f"g error {delta_g:.2f}, alpha shift: {g_bias:.1e}")
print(f"film thickness: {thickness*1e9:.0f} nm; length: {length*1e3:.1f} mm")
print(f"conductor width: {strip*1e6:.0f} um; Z0: {Z0:.0f} ohm")
print(f"alpha_rad, power balance: {alpha_rad:.2e}")
print(f"alpha_rad, circuit feedback: {alpha_feedback:.2e}")
print(f"effective permittivity of line (rough): {eps_eff:.0f}")
print(f"length/wavelength at 25 GHz: {length/wavelength:.2f}")
print("OK")
```

Printed output:

```
g factor: 2.00
G = g mu_B/h: 27.992 GHz/T
model alpha: 3.0e-04; model W0: 0.30 mT
mu0 Ms: 180 mT; error per width s: 0.10 mT
resonance field, 5 GHz: 359 mT
resonance field, 25 GHz: 1073 mT
Gilbert width at 15 GHz, formula: 0.32151 mT
  from equation of motion, normal: 0.32151 mT
  from equation of motion, in-plane: 0.32151 mT
f (GHz), model width (mT), simulated width (mT):
     5  0.407  0.611
     7  0.450  0.194
     9  0.493  0.535
    11  0.536  0.479
    13  0.579  0.533
    15  0.622  0.600
    17  0.664  0.462
    19  0.707  0.684
    21  0.750  0.664
    23  0.793  1.125
    25  0.836  0.858
fit of this set: slope 0.02584 mT/GHz
fit of this set: W0 0.226 mT
fit of this set: alpha 3.62e-04
mean f: 15.0 GHz; span: 20.0 GHz
S: 440.0 GHz^2; sqrt(S): 20.976 GHz
sum of f^2: 2915.0 GHz^2
slope uncertainty: 0.00477 mT/GHz
W0 uncertainty: 0.0776 mT
rough estimate G s/(2 span): 7.00e-05
root factor for 11 points: 0.9535
sigma_alpha, formula: 6.672e-05
sigma_alpha, 200000 simulated fits: 6.672e-05
share within 1 sigma: 68.2 %
share within 1.96 sigma: 95.0 %
95 % half-interval: 1.31e-04
sigma_alpha/alpha: 22.2 %
s needed for 5 % of alpha: 0.0225 mT
sigma_alpha with W0 known: 2.59e-05
bias if W0 is forced to zero: 2.38e-04
full/peak-to-peak width ratio: 1.7321
sigma_alpha if s is peak-to-peak: 1.16e-04
W0 drift 0.1 mT over band, alpha shift: 7.00e-05
g error 0.01, alpha shift: 1.5e-06
film thickness: 20 nm; length: 1.0 mm
conductor width: 100 um; Z0: 50 ohm
alpha_rad, power balance: 9.95e-06
alpha_rad, circuit feedback: 9.69e-06
effective permittivity of line (rough): 6
length/wavelength at 25 GHz: 0.20
OK
```
